# Constriction Resistance of Periodic Isothermal Gate Fingers by Conformal Mapping: test program

```python
# Result under test: isothermal fingers (width w, pitch s) on a substrate of
# conductivity k have the constriction resistance, for unit finger length,
#     Rc = ln(1/sin(pi w/(2 s))) / (pi k)          [K m/W]
# Rc = (finger temperature - far linear profile extrapolated to surface) / P',
# P' = power per finger length, y = depth, t = substrate thickness.
# The field is T = T_finger - P' v/(k s), where v is the imaginary part of
# omega and sin(pi z/s) = a sin(pi omega/s), a = sin(pi w/(2 s)), z = x + i y.
import numpy as np
import mpmath as mp
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import jv

mp.mp.dps = 50


def constriction(ratio):
    """k*Rc from the derived formula; ratio = w/s."""
    return np.log(1 / np.sin(np.pi * ratio / 2)) / np.pi


def map_depth(x, y, ratio):
    """v/s from the conformal map, lengths in units of s."""
    a = np.sin(np.pi * ratio / 2)
    z = np.asarray(x) + 1j * np.asarray(y)
    return np.arcsin(np.sin(np.pi * z) / a).imag / np.pi


def fourier_solution(ratio, thickness=None, n_basis=8, n_modes=40000):
    """k*(R_total - t/(k s)) by Galerkin solution of the mixed problem.
    Unknown flux = Chebyshev polynomials over sqrt(1-xi^2) on the finger."""
    n = np.arange(1, n_modes + 1)
    b = np.pi * ratio
    basis = np.array([(-1) ** m * jv(2 * m, n * b) for m in range(n_basis)])
    impedance = 1 / (np.pi * n)
    if thickness is not None:
        impedance = impedance * np.tanh(2 * np.pi * n * thickness)
    matrix = (basis * impedance) @ basis.T
    matrix += 1 / (np.pi**2 * b * (n_modes + 0.5))  # averaged tail of the sum
    unit = np.zeros(n_basis)
    unit[0] = 1
    return 1 / np.linalg.solve(matrix, unit)[0]


def elliptic_total(ratio, thickness):
    """k*R_total for a slab on an isothermal base, exact elliptic map."""
    ratio, thickness = mp.mpf(ratio), mp.mpf(thickness)
    m = mp.mfrom(q=mp.exp(-2 * mp.pi * thickness))
    edge = mp.re(mp.ellipfun('sn', mp.ellipk(m) * ratio, m=m))
    m1 = m * edge**2
    return mp.ellipk(1 - m1) / (2 * mp.ellipk(m1))


def thickness_correction(ratio, thickness):
    """Leading finite-thickness term of k*R_total."""
    return (-2 / np.pi * np.cos(np.pi * ratio / 2) ** 4
            * np.exp(-4 * np.pi * thickness))


# --- main formula against the Fourier solution, narrow to wide fingers
check_ratios = (1 / 120, 0.2, 0.5, 0.9)
worst = 0.0
for r in check_ratios:
    worst = max(worst, abs(fourier_solution(r) - constriction(r)))
assert worst < 5e-6, worst

# --- the mapped field: Laplace equation, boundaries, flux, far profile
r = 0.3
a = np.sin(np.pi * r / 2)
px, py, h = np.array([0.2, 0.05, 0.4]), np.array([0.15, 0.1, 0.3]), 5e-4
centre = map_depth(px, py, r)
vxx = (map_depth(px + h, py, r) + map_depth(px - h, py, r) - 2 * centre) / h**2
vyy = (map_depth(px, py + h, r) + map_depth(px, py - h, r) - 2 * centre) / h**2
assert np.max(abs(vxx)) > 0.1 and np.max(abs(vxx + vyy)) < 1e-3
h = 1e-5
assert abs(map_depth(0.1, 0.0, r)) < 1e-12
assert abs(map_depth(0.3, h, r) - map_depth(0.3, 0.0, r)) / h < 1e-3
assert abs(map_depth(0.5, 0.2, r) - map_depth(0.5 - h, 0.2, r)) / h < 1e-3


def finger_flux(x):
    """Finger flux density times s/P', x in units of s."""
    return np.cos(np.pi * x) / np.sqrt(a**2 - np.sin(np.pi * x) ** 2)


assert abs(map_depth(0.05, h, r) / h - finger_flux(0.05)) < 1e-6
flux_total = 2 * quad(finger_flux, 0, r / 2)[0]
assert abs(flux_total - 1) < 1e-5
surface_mean = 2 * quad(lambda x: float(map_depth(x, 0.0, r)), r / 2, 0.5)[0]
assert abs(surface_mean - constriction(r)) < 1e-6
assert abs(map_depth(0.1, 4.0, r) - 4.0 - constriction(r)) < 1e-9
ripple = map_depth(0.1, 1.0, r) - 1.0 - constriction(r)
ripple_formula = -(1 - a**2) / np.pi * np.cos(0.2 * np.pi) * np.exp(-2 * np.pi)
assert abs(ripple / ripple_formula - 1) < 0.02

# --- finite thickness: elliptic map, Fourier solution, leading correction
thin = float(elliptic_total(0.4, 0.2))
assert abs(thin - 0.2 - fourier_solution(0.4, 0.2)) < 1e-5
exact_rc = mp.log(1 / mp.sin(mp.pi * mp.mpf(0.3) / 2)) / mp.pi
difference = elliptic_total(0.3, 1.5) - mp.mpf(1.5) - exact_rc
assert abs(float(difference) / thickness_correction(0.3, 1.5) - 1) < 1e-5

# --- anisotropic substrate: stretched field, heat balance and intercept
kx, ky = 1.7, 0.6
stretch = np.sqrt(kx / ky)
amplitude = 1 / np.sqrt(kx * ky)


def drop(x, y):
    return amplitude * map_depth(x, stretch * y, r)


h = 5e-4
dxx = (drop(px + h, py) + drop(px - h, py) - 2 * drop(px, py)) / h**2
dyy = (drop(px, py + h) + drop(px, py - h) - 2 * drop(px, py)) / h**2
assert np.max(abs(kx * dxx + ky * dyy)) < 2e-3
assert abs(ky * (drop(0.1, 4.1) - drop(0.1, 4.0)) / 0.1 - 1) < 1e-8
assert abs(drop(0.1, 4.0) - 4.0 / ky - constriction(r) * amplitude) < 1e-8

# --- worked example (rough typical values, SiC radio-frequency MESFET)
w_um, s_um, t_um = 0.5, 30.0, 100.0
k_cm = 3.3                    # W/(cm K) at the die-bottom temperature
power = 3.0                   # W per mm of finger
base_T = 350.0                # K
k = 100 * k_cm                # W/(m K)
ratio, depth = w_um / s_um, t_um / s_um
rc = 1e3 * constriction(ratio) / k        # K mm/W
slab = 1e3 * depth / k                    # K mm/W
total = rc + slab
rc_fourier = 1e3 * fourier_solution(ratio) / k
rc_narrow = 1e3 * np.log(2 / (np.pi * ratio)) / (np.pi * k)
a_example = np.sin(np.pi * ratio / 2)
q_centre = power * 1e3 / (s_um * 1e-6 * a_example) * 1e-7   # kW/cm2
q_uniform = power * 1e3 / (w_um * 1e-6) * 1e-7              # kW/cm2
rc_double = 1e3 * constriction(2 * ratio) / k

# uniform flux instead of uniform temperature
n = np.arange(1, 1000001)
sinc = np.sinc(n * ratio)
mean_uniform = np.sum(sinc**2 / (np.pi * n))
peak_uniform = np.sum(sinc / (np.pi * n))
excess_mean = mean_uniform - constriction(ratio)
excess_peak = peak_uniform - constriction(ratio)
assert abs(np.pi * excess_mean - (1.5 - np.log(4))) < 1e-4
assert abs(np.pi * excess_peak - (1 - np.log(2))) < 1e-4

# conductivity falling as T^-p: Kirchhoff transform
p = 1.3
linear_rise = total * power
hot_T = base_T * (1 - (p - 1) * linear_rise / base_T) ** (-1 / (p - 1))
root = brentq(lambda T: quad(lambda u: (u / base_T) ** -p, base_T, T)[0]
              - linear_rise, base_T, 2 * base_T)
assert abs(root - hot_T) < 1e-6

# lateral conductivity larger than vertical
anisotropy = 1.3
rc_aniso = rc / np.sqrt(anisotropy)


# finite heated block on a wide slab: image sources, closed-form integrals
def block_integral(A, B, height):
    """Integral of 1/distance over |x|<A, |y|<B seen from above the centre."""
    return 4 * (A * np.arcsinh(B / np.sqrt(A**2 + height**2))
                + B * np.arcsinh(A / np.sqrt(B**2 + height**2))
                - height * np.arctan2(A * B, height
                                      * np.sqrt(A**2 + B**2 + height**2)))


def block_fraction(A, B):
    """Centre rise over one-dimensional slab rise; lengths in units of t."""
    j = np.arange(1, 20001)
    partial = np.cumsum((-1.0) ** j * block_integral(A, B, 2.0 * j))
    images = 0.5 * (partial[-1] + partial[-2])
    return (block_integral(A, B, 0.0) + 2 * images) / (2 * np.pi)


direct = dblquad(lambda y, x: 1 / np.sqrt(x * x + y * y + 0.49),
                 -1.2, 1.2, -0.8, 0.8)[0]
assert abs(direct - block_integral(1.2, 0.8, 0.7)) < 1e-6
assert abs(block_fraction(50.0, 50.0) - 1) < 1e-4
fingers, length_um = 10, 300.0
half_A, half_B = fingers * s_um / (2 * t_um), length_um / (2 * t_um)
centre_fraction = block_fraction(half_A, half_B)
edge_fraction = 0.5 * block_fraction(2 * half_A, half_B)

# phonon emission from a narrow source, grey estimate
heat_capacity, velocity = 2.3, 8.0        # J/(cm3 K), km/s, rough
cv = heat_capacity * 1e6 * velocity * 1e3
free_path_nm = 3 * k / cv * 1e9
emission = 4 / (cv * w_um * 1e-6) * 1e3   # K mm/W

# die attach below the substrate, one-dimensional
attach_um, attach_k = 20.0, 0.57          # um, W/(cm K), rough
attach = 1e3 * attach_um / (100 * attach_k * s_um)

print(f"Largest formula-Fourier difference in k*Rc: {worst:.1e}")
print("Finger/pitch ratios tested: "
      + ", ".join(f"{x:.4f}" for x in check_ratios))
print(f"Finger width w: {w_um} um; pitch s: {s_um} um")
print(f"Substrate thickness t: {t_um} um")
print(f"Conductivity k at die-bottom temperature: {k_cm} W/(cm K)")
print(f"Die-bottom temperature: {base_T} K; power: {power} W/mm")
print(f"a = sin(pi w/2s): {a_example:.6f}; ln(1/a): {-np.log(a_example):.4f}")
print(f"Constriction resistance, formula: {rc:.4f} K mm/W")
print(f"Constriction resistance, Fourier: {rc_fourier:.4f} K mm/W")
print(f"Constriction, narrow-finger limit: {rc_narrow:.4f} K mm/W")
print(f"Constriction resistance: {rc * 1e-3:.3e} K m/W")
print(f"Constriction with w doubled: {rc_double:.3f} K mm/W")
print(f"Slab resistance t/(k s): {slab:.3f} K mm/W")
print(f"Total resistance: {total:.3f} K mm/W")
print(f"Constriction share of total: {100 * rc / total:.1f} %")
print(f"Constriction rise: {rc * power:.2f} K")
print(f"Slab rise: {slab * power:.2f} K")
print(f"Total rise, constant k: {linear_rise:.2f} K")
print(f"Flux at finger centre, isothermal: {q_centre:.0f} kW/cm2")
print(f"Flux if uniform over finger: {q_uniform:.0f} kW/cm2")
print("Sizes of neglected effects:")
print(f"Finite-thickness correction to k*R: "
      f"{thickness_correction(ratio, depth):.1e}")
print(f"Uniform flux, added mean resistance: {1e3*excess_mean/k:.3f} K mm/W")
print(f"Uniform flux, added peak resistance: {1e3*excess_peak/k:.3f} K mm/W")
print(f"Rough exponent p in k ~ T^-p: {p}")
print(f"Total rise with k(T): {hot_T - base_T:.2f} K")
print(f"Finger temperature with k(T): {hot_T:.1f} K")
print(f"Rough lateral/vertical conductivity ratio: {anisotropy}")
print(f"Constriction with anisotropy: {rc_aniso:.3f} K mm/W")
print(f"Block: {fingers} fingers, each {length_um} um long")
print(f"Slab rise at block centre / 1D value: {centre_fraction:.3f}")
print(f"Slab rise at mid-edge of block / 1D value: {edge_fraction:.3f}")
print(f"Rough heat capacity: {heat_capacity} J/(cm3 K)")
print(f"Rough phonon velocity: {velocity} km/s")
print(f"Grey phonon mean free path: {free_path_nm:.0f} nm")
print(f"Grey phonon emission resistance: {emission:.2f} K mm/W")
print(f"Rough die attach: {attach_um} um, {attach_k} W/(cm K)")
print(f"Die-attach resistance, 1D: {attach:.1f} K mm/W")
print("all good")
```

It prints:

```
Largest formula-Fourier difference in k*Rc: 2.4e-08
Finger/pitch ratios tested: 0.0083, 0.2000, 0.5000, 0.9000
Finger width w: 0.5 um; pitch s: 30.0 um
Substrate thickness t: 100.0 um
Conductivity k at die-bottom temperature: 3.3 W/(cm K)
Die-bottom temperature: 350.0 K; power: 3.0 W/mm
a = sin(pi w/2s): 0.026177; ln(1/a): 3.6429
Constriction resistance, formula: 3.5138 K mm/W
Constriction resistance, Fourier: 3.5138 K mm/W
Constriction, narrow-finger limit: 3.5137 K mm/W
Constriction resistance: 3.514e-03 K m/W
Constriction with w doubled: 2.846 K mm/W
Slab resistance t/(k s): 10.101 K mm/W
Total resistance: 13.615 K mm/W
Constriction share of total: 25.8 %
Constriction rise: 10.54 K
Slab rise: 30.30 K
Total rise, constant k: 40.84 K
Flux at finger centre, isothermal: 382 kW/cm2
Flux if uniform over finger: 600 kW/cm2
Sizes of neglected effects:
Finite-thickness correction to k*R: -4.1e-19
Uniform flux, added mean resistance: 0.110 K mm/W
Uniform flux, added peak resistance: 0.296 K mm/W
Rough exponent p in k ~ T^-p: 1.3
Total rise with k(T): 44.15 K
Finger temperature with k(T): 394.1 K
Rough lateral/vertical conductivity ratio: 1.3
Constriction with anisotropy: 3.082 K mm/W
Block: 10 fingers, each 300.0 um long
Slab rise at block centre / 1D value: 0.864
Slab rise at mid-edge of block / 1D value: 0.459
Rough heat capacity: 2.3 J/(cm3 K)
Rough phonon velocity: 8.0 km/s
Grey phonon mean free path: 54 nm
Grey phonon emission resistance: 0.43 K mm/W
Rough die attach: 20.0 um, 0.57 W/(cm K)
Die-attach resistance, 1D: 11.7 K mm/W
all good
```
